\section*{Dipole--dipole shift and screening in adsorbed layers}

\subsection*{Premises and conventions}

A vibrating adsorbate acts on its neighbours through the field of its oscillating dipole. The resulting changes in the frequency and intensity of an infrared band are derived here from four premises.

(A) The molecules are point dipoles, polarizable along the surface normal $z$. They occupy an infinite plane Bravais lattice with $N$ sites per unit area, in vacuum, at a height $d>0$ above a perfect conductor. Their fields are electrostatic.

(B) The layer is driven by a normal field $E_0e^{-i\omega t}$ that is the same at all sites. It is the field at the bare surface, incident and reflected waves together.

(C) A molecule in the local field $E_{\rm loc}$ has the moment $p=4\pi\varepsilon_0\alpha E_{\rm loc}$. Units are SI, and $\alpha$ is a polarizability volume:
\begin{equation}\label{alpha}
\alpha(\omega)=\alpha_e+\frac{\alpha_v}{1-\lambda/\omega_0^2},\qquad \lambda=\omega^2+i\gamma\omega .
\end{equation}
The electronic part $\alpha_e\ge0$, the vibrational part $\alpha_v>0$, the frequency $\omega_0$ and the damping rate $\gamma$ belong to a single adsorbed molecule. They include the action of its own image and do not depend on the neighbours. Mode frequencies are quoted for $\gamma\to0$, where $\lambda=\omega^2$.

(D) In a mixed layer, species $i$ occupies a fraction $c_i$ of the sites at random, and each molecule is taken to feel the field of the average layer (mean-field premise).

The intensity of a band is defined through the mean power $P(\omega)$ that it absorbs per unit area at fixed $|E_0|$:
\begin{equation}\label{Idef}
I=\frac{1}{\pi^2\varepsilon_0|E_0|^2}\int_0^\infty P(\omega)\,d\omega .
\end{equation}

\subsection*{Results}

Under (A)--(C) the coupling enters through one positive lattice sum $U$, an inverse volume. With
\begin{equation}\label{sk}
s=1+\alpha_eU,\qquad \kappa=\frac{\alpha_vU}{s},
\end{equation}
the mode in which all molecules vibrate in phase has the frequency $\Omega$ and the intensity $I$ given by
\begin{equation}\label{main}
\Omega^2=\omega_0^2\left[1+\frac{\alpha_vU}{1+\alpha_eU}\right],\qquad
I=\frac{N\alpha_v\omega_0^2}{(1+\alpha_eU)^2}.
\end{equation}
The band moves up in frequency, and its intensity per molecule is screened by the factor $1/s^2$. Before images are added, the lattice sum is $9.03/a^3$ for a square lattice and $11.03/a^3$ for a triangular lattice of nearest-neighbour distance $a$.

Under (A)--(D) the modes of a mixture are the zeros of
\begin{equation}\label{zeros}
1+U\sum_i c_i\alpha_i(\omega).
\end{equation}
For two species that share $\alpha_e$, $\alpha_v$ and $\gamma$ but differ in frequency, the coupling transfers intensity from the lower mode to the higher one. Problems 1 to 7 prove these statements, and Problem 8 applies them to a model of N$_2$ on Ni(110).

\subsection*{Problem 1. The local field}

Show that, when all molecules carry the same moment $p$,
\begin{equation}\label{local}
E_{\rm loc}=E_0-\frac{Up}{4\pi\varepsilon_0},\qquad U=U_{\rm dir}+U_{\rm im},
\end{equation}
where, with sums over the lattice vectors $\mathbf r$,
\begin{equation}\label{sums}
U_{\rm dir}=\sum_{\mathbf r\ne0}\frac1{r^3},\qquad
U_{\rm im}=\sum_{\mathbf r\ne0}F(r),\qquad
F(r)=\frac{r^2-8d^2}{(r^2+4d^2)^{5/2}} .
\end{equation}
Show also that $0<U<2U_{\rm dir}$.

\paragraph{Solution.} At lateral distance $r$ and height $z$ from a normal dipole, the normal field is
\begin{equation}\label{field}
E_z=\frac{p}{4\pi\varepsilon_0}\,\frac{\partial^2}{\partial z^2}\frac1{\sqrt{r^2+z^2}}
=-\frac{p}{4\pi\varepsilon_0}\,\frac{r^2-2z^2}{(r^2+z^2)^{5/2}} .
\end{equation}
A neighbour lies at $z=0$ and contributes $-p/(4\pi\varepsilon_0r^3)$, a field opposed to its moment. Reflection in the conductor reverses both the signs of the charges and their order along $z$, so the image of a normal dipole has the same moment $p$. It lies $2d$ below the layer and contributes $-pF(r)/(4\pi\varepsilon_0)$. The term $\mathbf r=0$ is omitted because (C) already contains the molecule's own image. Summation gives \eqref{local}; the sums converge because their terms fall as $r^{-3}$ on a two-dimensional lattice.

With $v=4d^2/r^2>0$,
\begin{equation}
r^3F(r)=\frac{1-2v}{(1+v)^{5/2}} .
\end{equation}
This ratio is less than $1$. It is greater than $-1$, since $(1+v)^{5/2}\ge1+5v/2>2v-1$. Each pair term $r^{-3}+F(r)$ therefore lies between $0$ and $2r^{-3}$, and $0<U<2U_{\rm dir}$.

\subsection*{Problem 2. The in-phase mode}

Define the effective polarizability per site by $p=4\pi\varepsilon_0\alpha_{\rm eff}E_0$. Show that
\begin{equation}\label{pole}
\alpha_{\rm eff}=\frac{\alpha_e}{s}+\frac{\alpha_v}{s^2}\,\frac{\omega_0^2}{\Omega^2-\lambda},
\end{equation}
with $\Omega$ as in \eqref{main}.

\paragraph{Solution.} The lattice and the drive are invariant under lattice translations, so the driven moments are equal. Inserting \eqref{local} into $p=4\pi\varepsilon_0\alpha E_{\rm loc}$ gives
\begin{equation}\label{aeff}
\alpha_{\rm eff}=\frac{\alpha}{1+U\alpha}.
\end{equation}
At a zero of $1+U\alpha$ a moment can persist without a drive: this is the in-phase mode.

Write $\alpha=\alpha_e+\alpha_vg$, for the moment with an arbitrary function $g(\lambda)$. Then $1+U\alpha=s(1+\kappa g)$, and subtraction of the electronic background gives
\begin{equation}\label{split}
\alpha_{\rm eff}-\frac{\alpha_e}{s}
=\frac{\alpha-\alpha_e}{s(1+U\alpha)}
=\frac{\alpha_v}{s^2}\,\frac{g}{1+\kappa g}.
\end{equation}
For \eqref{alpha}, $g=\omega_0^2/(\omega_0^2-\lambda)$, so that
\begin{equation}
\frac{g}{1+\kappa g}=\frac{\omega_0^2}{\omega_0^2(1+\kappa)-\lambda}.
\end{equation}
This is \eqref{pole} with $\Omega^2=\omega_0^2(1+\kappa)$. Since $U>0$, the shift is upward. The electronic polarizability reduces the shift of $\omega^2$ from $\omega_0^2\alpha_vU$ by the factor $1/s$.

\subsection*{Problem 3. Intensity and screening}

Prove the intensity formula in \eqref{main} for any $\gamma>0$, and find the origin of each of the two factors $1/s$.

\paragraph{Solution.} A molecule absorbs the mean power $\tfrac12\omega\,{\rm Im}(pE_{\rm loc}^*)$. By \eqref{local}, $pE_{\rm loc}^*$ differs from $pE_0^*$ by a real term, so
\begin{equation}
P=2\pi\varepsilon_0N|E_0|^2\,\omega\,{\rm Im}\,\alpha_{\rm eff}.
\end{equation}
The background $\alpha_e/s$ is real and absorbs nothing. For the pole in \eqref{pole}, put $u=\omega-\Omega^2/\omega$. Then
\begin{equation}\label{area}
\int_0^\infty\omega\,{\rm Im}\frac{1}{\Omega^2-\lambda}\,d\omega
=\int_0^\infty\frac{\gamma\,d\omega}{u^2+\gamma^2}
=\frac12\int_{-\infty}^{\infty}\frac{\gamma\,du}{u^2+\gamma^2}=\frac\pi2 .
\end{equation}
The middle step uses the substitution $\omega\to\Omega^2/\omega$, which reverses $u$ and replaces $d\omega$ by $(\Omega^2/\omega^2)\,d\omega$; the average of the two forms contains $\tfrac12(1+\Omega^2/\omega^2)\,d\omega=\tfrac12du$. By \eqref{Idef}, a term $A/(\Omega^2-\lambda)$ of $\alpha_{\rm eff}$ thus has the intensity $NA$, whatever the damping. With $A=\alpha_v\omega_0^2/s^2$ this is \eqref{main}.

To separate the two factors, write $p=4\pi\varepsilon_0\alpha_eE_{\rm loc}+p_v$, where $p_v$ is the vibrational moment. Solving this together with \eqref{local} gives
\begin{equation}
E_{\rm loc}=\frac1s\left(E_0-\frac{Up_v}{4\pi\varepsilon_0}\right),\qquad
p=\frac{4\pi\varepsilon_0\alpha_eE_0+p_v}{s}.
\end{equation}
The electronic polarization of the layer divides the field that drives the vibration by $s$. It also opposes the vibrational moment, so that $p_v/s$ is what remains of it in the total moment.

\subsection*{Problem 4. The direct lattice sum}

Describe the lattice by rows of period $a$, a distance $b=\rho a$ apart, each displaced along its length by $\delta a$ relative to the preceding one. The sites are $\mathbf r=\big((m+n\delta)a,\,nb\big)$ with integers $m,n$, and $N=1/(ab)$. Show that $U_{\rm dir}=C/a^3$ with
\begin{equation}\label{C}
C=2\zeta(3)+\frac{2\pi^2}{3\rho^2}
+\frac{16\pi}{\rho}\sum_{n=1}^\infty\sum_{k=1}^\infty\frac kn\,K_1(2\pi kn\rho)\cos(2\pi kn\delta),
\end{equation}
where $\zeta$ is the Riemann zeta function and $K_1$ the modified Bessel function of the second kind. Evaluate $C$ for the square and triangular lattices.

\paragraph{Solution.} The row $n=0$ contributes $2\zeta(3)/a^3$. For a row at distance $y=|n|b>0$ use Basset's integral,
\begin{equation}
\int_{-\infty}^\infty\frac{e^{-iqx}\,dx}{(x^2+y^2)^{3/2}}=\frac{2|q|}{y}K_1(|q|y),
\end{equation}
whose value at $q=0$ is $2/y^2$. Poisson's summation formula, with $q=2\pi k/a$, turns the sum over that row into
\begin{equation}
\frac{2}{ay^2}+\frac{8\pi}{a^2y}\sum_{k=1}^\infty kK_1\!\left(\frac{2\pi ky}{a}\right)\cos(2\pi kn\delta).
\end{equation}
Rows $n$ and $-n$ contribute equally. Adding them and using $\sum_{n\ge1}n^{-2}=\pi^2/6$ gives \eqref{C}.

The Bessel terms decrease exponentially with $kn$; the numbers below keep $k,n\le6$. For the square lattice, $\rho=1$ and $\delta=0$, the three parts of \eqref{C} are
\begin{equation}
C=2.4041+6.5797+0.0498=9.0336.
\end{equation}
For the triangular lattice, $\rho=\sqrt3/2$ and $\delta=1/2$, they are
\begin{equation}
C=2.4041+8.7730-0.1429=11.0342.
\end{equation}

\subsection*{Problem 5. The image sum}

Show that
\begin{equation}\label{Uim}
U_{\rm im}=\frac1{4d^3}-2\pi N\sum_{k,l}G_{kl}\,e^{-2G_{kl}d},\qquad
G_{kl}=\frac{2\pi}{a}\sqrt{k^2+\frac{(l-k\delta)^2}{\rho^2}},
\end{equation}
where $k$ and $l$ run over all integers.

\paragraph{Solution.} The reciprocal vectors of the lattice of Problem 4 are $\big(2\pi k/a,\,2\pi(l-k\delta)/b\big)$, with lengths $G_{kl}$. For $z>0$ and $G>0$ the two-dimensional Fourier transform of $(r^2+z^2)^{-1/2}$ is $2\pi e^{-Gz}/G$. By \eqref{field}, $F$ is minus the second $z$ derivative of this function at $z=2d$, so the transform of $F$ is $-2\pi Ge^{-2Gd}$. This expression also holds at $G=0$, because
\begin{equation}
\int_0^\infty F(r)\,r\,dr=\left[-\frac{r^2}{(r^2+4d^2)^{3/2}}\right]_0^\infty=0 .
\end{equation}
By Poisson's formula, the sum of $F$ over all sites is $N$ times the sum of its transform over the reciprocal lattice. Removing the term at the origin, $F(0)=-1/(4d^3)$, gives \eqref{Uim}.

\subsection*{Problem 6. Mixed and partly filled layers}

(a) Derive \eqref{zeros}. (b) For one species on a fraction $\theta$ of the sites, show that
\begin{equation}\label{theta}
\Omega^2=\omega_0^2\left[1+\frac{\theta\alpha_vU}{1+\theta\alpha_eU}\right],\qquad
I=\frac{\theta N\alpha_v\omega_0^2}{(1+\theta\alpha_eU)^2},
\end{equation}
and find when $I$ has a maximum at partial filling.

\paragraph{Solution.} (a) By (D), every molecule feels the field \eqref{local} with $p$ replaced by the mean moment per site, $\bar p=\sum_ic_ip_i$. Multiplying $p_i=4\pi\varepsilon_0\alpha_iE_{\rm loc}$ by $c_i$ and summing gives $\bar p=4\pi\varepsilon_0\bar\alpha E_{\rm loc}$, with $\bar\alpha=\sum_ic_i\alpha_i$. The steps that led to \eqref{aeff} now give
\begin{equation}\label{mix}
\alpha_{\rm eff}=\frac{\bar\alpha}{1+U\bar\alpha},
\end{equation}
whose poles are the zeros of \eqref{zeros}.

(b) An empty site has zero polarizability, so $\bar\alpha=\theta\alpha$. Replacing $\alpha_e$ and $\alpha_v$ in \eqref{main} by $\theta\alpha_e$ and $\theta\alpha_v$ gives \eqref{theta}. Its logarithmic derivative is
\begin{equation}
\frac{d\ln I}{d\ln\theta}=\frac{1-\theta\alpha_eU}{1+\theta\alpha_eU}.
\end{equation}
If $\alpha_eU>1$, the intensity is greatest at $\theta=1/(\alpha_eU)$, and further molecules weaken the band. If $\alpha_eU<1$, it rises up to full occupation.

\subsection*{Problem 7. Transfer of intensity}

Two species fill the lattice, with $c_1+c_2=1$ and both fractions positive. They share $\alpha_e$, $\alpha_v$ and $\gamma$, and their squared single-molecule frequencies are $\lambda_1<\lambda_2$. Define
\begin{equation}
w_i=c_i\lambda_i,\quad W=w_1+w_2,\quad \Delta=\lambda_2-\lambda_1,\quad
\eta=\frac{w_2-w_1}{W},\quad t=\frac{\kappa W}{\Delta}.
\end{equation}
Show that the squared mode frequencies are
\begin{equation}\label{lpm}
\lambda_\pm=\tfrac12\left(\lambda_1+\lambda_2+\kappa W\pm D\right),\qquad
D=\Delta\sqrt{1+2\eta t+t^2},
\end{equation}
that the total intensity is $N\alpha_vW/s^2$, and that the upper mode carries the fraction
\begin{equation}\label{fplus}
f_+=\frac12\left[1+\frac{\eta+t}{\sqrt{1+2\eta t+t^2}}\right]
\end{equation}
of it. Prove that $f_+$ exceeds its value without coupling.

\paragraph{Solution.} Here $\bar\alpha=\alpha_e+\alpha_vg$ with $g=w_1/(\lambda_1-\lambda)+w_2/(\lambda_2-\lambda)$, so \eqref{split} applies to \eqref{mix}. Clearing denominators gives $g/(1+\kappa g)=B/\Pi$, where
\begin{equation}
B(\lambda)=w_1(\lambda_2-\lambda)+w_2(\lambda_1-\lambda)
=W\left[\tfrac12(\lambda_1+\lambda_2-\eta\Delta)-\lambda\right]
\end{equation}
and
\begin{equation}
\Pi(\lambda)=(\lambda_1-\lambda)(\lambda_2-\lambda)+\kappa B(\lambda).
\end{equation}
The roots of the quadratic $\Pi$ have the sum $\lambda_1+\lambda_2+\kappa W$, and its discriminant is $\Delta^2+2\eta\kappa W\Delta+\kappa^2W^2=D^2$. This proves \eqref{lpm}. Since $\Pi(\lambda_1)=\kappa w_1\Delta>0$, $\Pi(\lambda_2)=-\kappa w_2\Delta<0$ and $\Pi$ is positive at large $\lambda$,
\begin{equation}
\lambda_1<\lambda_-<\lambda_2<\lambda_+ .
\end{equation}
Both modes move up, and the lower one stays below the single-molecule frequency of species 2.

Expand in partial fractions:
\begin{equation}
\frac{B}{\Pi}=\frac{S_-}{\lambda_--\lambda}+\frac{S_+}{\lambda_+-\lambda},\qquad
S_+=-\frac{B(\lambda_+)}{D}=\frac W2\left[1+\frac{(\eta+t)\Delta}{D}\right].
\end{equation}
Comparison at large $\lambda$ gives $S_-+S_+=W$. By \eqref{area} the intensities are $I_\pm=N\alpha_vS_\pm/s^2$. Their sum is $N\alpha_vW/s^2$, the mean of the intensities of the two pure layers weighted with $c_1$ and $c_2$, and $f_+=S_+/W$ is \eqref{fplus}.

Without coupling, $t=0$ and $f_+=(1+\eta)/2=w_2/W$. At fixed composition $|\eta|<1$, so
\begin{equation}
\frac{\partial f_+}{\partial t}=\frac{1-\eta^2}{2(1+2\eta t+t^2)^{3/2}}>0 .
\end{equation}
The share of the upper mode therefore grows steadily with the coupling, and it tends to $1$ as $t\to\infty$. The two bands are equally intense when $\eta+t=0$.

\subsection*{Problem 8. A model of N$_2$ on Ni(110)}

Represent the nickel surface by the (110) face of a perfectly conducting fcc crystal with an assumed cube edge $a_c=3.5$~\AA. Assume that N$_2$ stands upright on every second atom of each close-packed row, in either a $c(2\times2)$ or a $(2\times1)$ arrangement, and that its stretching mode has a nonzero dipole derivative in this adsorbed state. For $^{14}$N$_2$ take the assumed parameters $d=1.0$~\AA, $\alpha_e=2.0$~\AA$^3$, $\alpha_v=0.2$~\AA$^3$ and $\tilde\nu_0=2200$~cm$^{-1}$. A wavenumber $\tilde\nu$ is the angular frequency divided by $2\pi$ times the speed of light. All results below are those of this model.

(a) Find the position and the screening of the band for both arrangements. (b) Treat the $c(2\times2)$ lattice with half of its sites filled at random. (c) Treat the full $c(2\times2)$ lattice with a random mixture of $^{15}$N$_2$ and $^{14}$N$_2$, using the atomic masses $m_{15}=15.000$~amu and $m_{14}=14.003$~amu.

\paragraph{Solution.} (a) The close-packed rows of the (110) face are $a_c$ apart, and their atoms are spaced by $a_c/\sqrt2$. Hence $a=\sqrt2\,a_c=4.95$~\AA, $b=a_c$, $\rho=1/\sqrt2$ and $N=5.77$~nm$^{-2}$. The $c(2\times2)$ layer has $\delta=1/2$ and the $(2\times1)$ layer $\delta=0$. Equations \eqref{C}, \eqref{Uim} (summed over $|k|,|l|\le7$), \eqref{sk} and \eqref{main} give:

\begin{center}
\begin{tabular}{lcc}
\hline
 & $c(2\times2)$ & $(2\times1)$\\
\hline
$U_{\rm dir}$ (\AA$^{-3}$) & 0.1240 & 0.1329\\
$U_{\rm im}$ (\AA$^{-3}$) & 0.0747 & 0.0724\\
$U$ (\AA$^{-3}$) & 0.1987 & 0.2052\\
$s$ & 1.397 & 1.410\\
$\kappa$ & 0.0284 & 0.0291\\
band position (cm$^{-1}$) & 2231.1 & 2231.8\\
shift (cm$^{-1}$) & 31.1 & 31.8\\
screening factor $1/s^2$ & 0.512 & 0.503\\
\hline
\end{tabular}
\end{center}

The two arrangements have the same density, and their shifts differ by less than one part in twenty. In the $c(2\times2)$ layer the shift would be 21.8~cm$^{-1}$ without the images of the neighbours, and 43.3~cm$^{-1}$ with these images but with $\alpha_e=0$. Thus the images increase the shift of this layer, and electronic screening reduces it.

(b) At $\theta=1/2$, \eqref{theta} gives a shift of 18.2~cm$^{-1}$ and an intensity that is 0.68 times that of the full layer. Half of the molecules give more than half of the intensity because they are screened less. Since $\alpha_eU=0.397<1$, the intensity rises throughout the filling of this lattice.

(c) A stretching coordinate with force constant $K$, effective mass $M$ and dipole derivative $Q$ has $\omega_0^2=K/M$ and $\alpha_v=Q^2/(4\pi\varepsilon_0K)$. Take the substrate as rigid, and $K$, $Q$, $\alpha_e$ and $\gamma$ as independent of the isotope. Then $\alpha_v$ is common to both species, and replacing both atoms multiplies $M$ by $m_{15}/m_{14}$. Species 1 is $^{15}$N$_2$, with $\lambda_1/\lambda_2=m_{14}/m_{15}$ and a single-molecule wavenumber of 2125.6~cm$^{-1}$; species 2 is $^{14}$N$_2$. Equations \eqref{lpm} and \eqref{fplus} give the band positions $\tilde\nu_\pm$ and the share $f_+$, listed beside its uncoupled value $w_2/W$:

\begin{center}
\begin{tabular}{ccccc}
\hline
$c_2$ & $\tilde\nu_-$ (cm$^{-1}$) & $\tilde\nu_+$ (cm$^{-1}$) & $w_2/W$ & $f_+$\\
\hline
0.1 & 2151.0 & 2204.7 & 0.106 & 0.235\\
0.5 & 2137.6 & 2218.5 & 0.517 & 0.705\\
0.9 & 2127.8 & 2228.8 & 0.906 & 0.952\\
\hline
\end{tabular}
\end{center}

As $c_2\to0$ the roots of $\Pi$ tend to $\lambda_1(1+\kappa)$ and $\lambda_2$, of which $\lambda_2$ is the larger for these parameters. The upper band therefore runs from $\tilde\nu_0$ at high dilution to 2231.1~cm$^{-1}$ in pure $^{14}$N$_2$. Under (D), its displacement at constant total coverage equals the coupling shift found in (a).

In the equimolar mixture $t=0.414$, and the upper band is 2.38 times as intense as the lower one, against a ratio of 1.07 without coupling. The condition $\eta+t=0$ is met at $c_2=0.282$: the two bands of the model are equally intense when $^{14}$N$_2$ makes up 28\% of the molecules.